# Direction of Chemical Vapour Transport by a Volatile Halide: a numerical check

```python
"""Direction of chemical vapour transport of a metal M by a volatile halide.

Reaction: M(s) + k A(g) <-> B(g); A = halogen carrier, B = gaseous halide.
Result under test: the steady halide flux N_B, positive from cold to hot, is
    N_B = [F(x_cold) - F(x_hot)] / integral dz/(c D),
    F(x) = ln(1 + (k-1) x)/(k-1)   (F = x for k = 1),
where x is the equilibrium mole fraction of B, c the gas concentration and
D the diffusion coefficient. Its sign is opposite to that of
ln K(hot)/K(cold) = integral of dH/(R T^2) dT, so exothermic volatilisation
(dH < 0) carries metal from cold to hot.
SI units; standard pressure 1 bar; model parameters are round numbers.
"""
import numpy as np
from scipy.constants import R, bar
from scipy.integrate import quad
from scipy.optimize import brentq, fsolve, minimize_scalar

T_REF = 900.0          # K, temperature at which dH and dS are given
PRESSURE = 0.1 * bar   # Pa, total pressure
LENGTH = 0.10          # m, diffusion path
AREA = 1.0e-4          # m^2, cross-section
D_300 = 1.0e-5         # m^2/s, diffusion coefficient at 300 K and 1 bar
D_POWER = 1.75         # temperature exponent of D
DAY = 86400.0          # s


class Reaction:
    def __init__(self, k, dH_ref, dS_ref, dCp):
        self.k, self.dH_ref, self.dS_ref, self.dCp = k, dH_ref, dS_ref, dCp

    def enthalpy(self, T):
        return self.dH_ref + self.dCp * (T - T_REF)

    def entropy(self, T):
        return self.dS_ref + self.dCp * np.log(T / T_REF)

    def ln_K(self, T):
        return -(self.enthalpy(T) - T * self.entropy(T)) / (R * T)


def halide_fraction(r, T):
    """Mole fraction of B from the law of mass action."""
    q = np.exp(r.ln_K(T)) * (PRESSURE / bar) ** (r.k - 1)
    return brentq(lambda x: x - q * (1 - x) ** r.k, 0.0, 1.0, xtol=1e-16)


def halide_fraction_gibbs(r, T):
    """Mole fraction of B by minimising the Gibbs energy of 1 mol A over M."""
    dG = r.enthalpy(T) - T * r.entropy(T)

    def gibbs(extent):
        n = np.array([1 - r.k * extent, extent])
        mix = np.sum(n * np.log(n / n.sum() * PRESSURE / bar))
        return extent * dG / (R * T) + mix

    top = 1.0 / r.k
    res = minimize_scalar(gibbs, bounds=(1e-13, top * (1 - 1e-13)),
                          method="bounded", options={"xatol": 1e-11})
    e = res.x
    return e / (1 - r.k * e + e)


def c_times_D(T):
    D = D_300 * (T / 300.0) ** D_POWER * bar / PRESSURE
    return PRESSURE / (R * T) * D


def resistance(Tc, Th):
    return quad(lambda z: 1 / c_times_D(Tc + (Th - Tc) * z / LENGTH),
                0, LENGTH)[0]


def flux_formula(r, Tc, Th):
    def F(x):
        return x if r.k == 1 else np.log1p((r.k - 1) * x) / (r.k - 1)
    diff = F(halide_fraction(r, Tc)) - F(halide_fraction(r, Th))
    return diff / resistance(Tc, Th)


def flux_numerical(r, Tc, Th, cells=80):
    """Discretised diffusion plus drift; the drift is an unknown that is
    fixed by the demand that no net halogen crosses the tube."""
    xc, xh = halide_fraction(r, Tc), halide_fraction(r, Th)
    T_face = Tc + (Th - Tc) * (np.arange(cells) + 0.5) / cells
    scale = c_times_D(0.5 * (Tc + Th))
    g = c_times_D(T_face) / scale

    def fluxes(u):
        x = np.concatenate(([xc], u[:-1], [xh]))
        total = u[-1]
        diffusion = g * np.diff(x) * cells
        mean = 0.5 * (x[1:] + x[:-1])
        return mean * total - diffusion, (1 - mean) * total + diffusion

    def residual(u):
        flux_B, flux_A = fluxes(u)
        halogen = flux_A[0] + r.k * flux_B[0]
        return np.append(np.diff(flux_B), halogen)

    start = np.append(np.linspace(xc, xh, cells + 1)[1:-1], 0.0)
    u, _, _, _ = fsolve(residual, start, full_output=True, xtol=1e-11)
    assert np.max(np.abs(residual(u))) < 1e-8
    return np.mean(fluxes(u)[0]) * scale / LENGTH


exo = Reaction(2, -150e3, -160.0, 10.0)
endo = Reaction(1, 100e3, 90.0, 10.0)
atomic = Reaction(4, -400e3, -350.0, 10.0)
stable = Reaction(2, -150e3, 0.0, 10.0)
turning = Reaction(2, 0.0, 0.0, 50.0)
T_COLD, T_HOT = 800.0, 1100.0

cases = [(exo, T_COLD, T_HOT), (endo, T_COLD, T_HOT),
         (atomic, 1000.0, 1500.0), (stable, T_COLD, T_HOT),
         (turning, 800.0, 950.0), (turning, 850.0, 1100.0)]
worst_x = worst_flux = 0.0
for r, Tc, Th in cases:
    # equilibrium composition against direct Gibbs minimisation
    for T in (Tc, Th):
        err = abs(halide_fraction(r, T) - halide_fraction_gibbs(r, T))
        worst_x = max(worst_x, err)
        assert err < 1e-5
    # van't Hoff law and slope of x against finite differences
    T, h = 0.5 * (Tc + Th) + 20.0, 0.1
    slope = r.enthalpy(T) / (R * T**2)
    numeric = (r.ln_K(T + h) - r.ln_K(T - h)) / (2 * h)
    assert abs(numeric - slope) < 1e-5 * abs(slope)
    x = halide_fraction(r, T)
    dx = (halide_fraction(r, T + h) - halide_fraction(r, T - h)) / (2 * h)
    dx_formula = x * (1 - x) / (1 + (r.k - 1) * x) * slope
    assert abs(dx - dx_formula) < 1e-4 * abs(dx_formula)
    # integrated van't Hoff law against K from Gibbs energies
    integral = quad(lambda t: r.enthalpy(t) / (R * t**2), Tc, Th)[0]
    assert abs(integral - (r.ln_K(Th) - r.ln_K(Tc))) < 1e-8
    # size and direction of the flux against the discretised problem
    N_num, N_for = flux_numerical(r, Tc, Th), flux_formula(r, Tc, Th)
    rel = abs(N_num / N_for - 1)
    worst_flux = max(worst_flux, rel)
    assert rel < 2e-3   # second-order discretisation error
    assert np.sign(N_num) == -np.sign(integral)

assert flux_numerical(exo, T_COLD, T_HOT) > 0
assert flux_numerical(endo, T_COLD, T_HOT) < 0
N_exo = flux_formula(exo, T_COLD, T_HOT)
N_stable = flux_formula(stable, T_COLD, T_HOT)
assert 0 < N_stable < 0.01 * N_exo

print(f"Cold end, hot end: {T_COLD:.0f} K, {T_HOT:.0f} K")
print(f"Total pressure: {PRESSURE / bar:.2f} bar")
print(f"Path length: {LENGTH * 100:.0f} cm; area: {AREA * 1e4:.0f} cm^2")
print(f"D at 300 K and 1 bar: {D_300:.1e} m^2/s; exponent {D_POWER}")
print(f"Integral of dz/(cD): {resistance(T_COLD, T_HOT):.2f} m^2 s/mol")
for name, r in (("Exothermic", exo), ("Endothermic", endo),
                ("Too stable", stable)):
    print(f"{name}: k = {r.k}, dCp = {r.dCp:.0f} J/(mol K)")
    print(f"  at {T_REF:.0f} K: dH = {r.dH_ref / 1e3:.0f} kJ/mol, "
          f"dS = {r.dS_ref:.0f} J/(mol K)")
    for T in (T_COLD, T_HOT):
        x = halide_fraction(r, T)
        print(f"  {T:.0f} K: dH = {r.enthalpy(T) / 1e3:.1f} kJ/mol, "
              f"ln K = {r.ln_K(T):.3f}, K = {np.exp(r.ln_K(T)):.4g}, "
              f"x = {x:.5f}")
    print(f"  ln K(hot)/K(cold) = {r.ln_K(T_HOT) - r.ln_K(T_COLD):.3f}")
    N = flux_formula(r, T_COLD, T_HOT)
    print(f"  halide flux, cold to hot: {N:.3e} mol/(m^2 s)")
    print(f"  carrier flux, cold to hot: {-r.k * N:.3e} mol/(m^2 s)")
    print(f"  metal moved to hot end: {N * AREA * DAY * 1e3:.3f} mmol/day")
print(f"Flux ratio, too stable / exothermic: {N_stable / N_exo:.2e}")
print(f"Enthalpy changing sign at {T_REF:.0f} K: k = {turning.k}, "
      f"dCp = {turning.dCp:.0f} J/(mol K), dS = 0 at {T_REF:.0f} K")
for Tc, Th in ((800.0, 950.0), (850.0, 1100.0)):
    print(f"  {Tc:.0f} to {Th:.0f} K: dH at ends = "
          f"{turning.enthalpy(Tc) / 1e3:.1f}, "
          f"{turning.enthalpy(Th) / 1e3:.1f} kJ/mol")
    print(f"    ln K ratio = {turning.ln_K(Th) - turning.ln_K(Tc):.4f}, "
          f"flux = {flux_formula(turning, Tc, Th):.3e} mol/(m^2 s)")
print(f"Largest error of x against Gibbs minimum: {worst_x:.1e}")
print(f"Largest relative flux error, formula/grid: {worst_flux:.1e}")
print("success")
```

Running it gives:

```
Cold end, hot end: 800 K, 1100 K
Total pressure: 0.10 bar
Path length: 10 cm; area: 1 cm^2
D at 300 K and 1 bar: 1.0e-05 m^2/s; exponent 1.75
Integral of dz/(cD): 105.66 m^2 s/mol
Exothermic: k = 2, dCp = 10 J/(mol K)
  at 900 K: dH = -150 kJ/mol, dS = -160 J/(mol K)
  800 K: dH = -151.0 kJ/mol, ln K = 3.316, K = 27.55, x = 0.55230
  1100 K: dH = -148.0 kJ/mol, ln K = -2.820, K = 0.0596, x = 0.00589
  ln K(hot)/K(cold) = -6.136
  halide flux, cold to hot: 4.106e-03 mol/(m^2 s)
  carrier flux, cold to hot: -8.213e-03 mol/(m^2 s)
  metal moved to hot end: 35.479 mmol/day
Endothermic: k = 1, dCp = 10 J/(mol K)
  at 900 K: dH = 100 kJ/mol, dS = 90 J/(mol K)
  800 K: dH = 99.0 kJ/mol, ln K = -4.201, K = 0.01498, x = 0.01476
  1100 K: dH = 102.0 kJ/mol, ln K = -0.087, K = 0.917, x = 0.47835
  ln K(hot)/K(cold) = 4.114
  halide flux, cold to hot: -4.388e-03 mol/(m^2 s)
  carrier flux, cold to hot: 4.388e-03 mol/(m^2 s)
  metal moved to hot end: -37.909 mmol/day
Too stable: k = 2, dCp = 10 J/(mol K)
  at 900 K: dH = -150 kJ/mol, dS = 0 J/(mol K)
  800 K: dH = -151.0 kJ/mol, ln K = 22.560, K = 6.274e+09, x = 0.99996
  1100 K: dH = -148.0 kJ/mol, ln K = 16.423, K = 1.357e+07, x = 0.99914
  ln K(hot)/K(cold) = -6.136
  halide flux, cold to hot: 3.872e-06 mol/(m^2 s)
  carrier flux, cold to hot: -7.745e-06 mol/(m^2 s)
  metal moved to hot end: 0.033 mmol/day
Flux ratio, too stable / exothermic: 9.43e-04
Enthalpy changing sign at 900 K: k = 2, dCp = 50 J/(mol K), dS = 0 at 900 K
  800 to 950 K: dH at ends = -5.0, 2.5 kJ/mol
    ln K ratio = -0.0348, flux = 2.066e-05 mol/(m^2 s)
  850 to 1100 K: dH at ends = -2.5, 10.0 kJ/mol
    ln K ratio = 0.1034, flux = -6.798e-05 mol/(m^2 s)
Largest error of x against Gibbs minimum: 1.4e-08
Largest relative flux error, formula/grid: 1.6e-06
success
```
